\section*{Divalent State Stabilisation and the Strength of the E=E Double Bond, part 2}

How does the stability of the divalent fragment $\mathrm{EH_2}$ of a tetravalent centre E affect the energy $D_{\mathrm{EE}}$ needed to separate $\mathrm{H_2E{=}EH_2}$ into two ground-state $\mathrm{EH_2}$? Energies are electronic, in eV unless stated otherwise, with each species in its ground state at its own equilibrium geometry. Dissociation energies are products minus reactants.

The energy of $\mathrm{EH}_k$ is $w_k$, and that of $\mathrm{H_2E{=}EH_2}$ is $W_4$. Removing the first and second hydrogen from $\mathrm{EH_4}$ costs $D_1$ and $D_2$. The divalent state stabilisation energy, called DSSE in the numerical output, is $S=D_1-D_2=2w_3-w_4-w_2$.

Removing the first hydrogen from $\mathrm{H_3E{-}EH_3}$ costs $D_1'$, and removing the next, from the other end, costs $D_\beta$. The thermochemical $\pi$ energy is $D_\pi=D_1'-D_\beta$. Breaking the single bond of $\mathrm{H_3E{-}EH_3}$ into two $\mathrm{EH_3}$ costs $D_\sigma$. The non-transferability of the E--H bond energy is $\delta=D_1-D_1'$. Comparing two routes from $\mathrm{E_2H_6}$ to $2\,\mathrm{EH_2}+2\,\mathrm{H}$ gives the identity
\begin{equation}
D_{\mathrm{EE}}=2w_2-W_4=D_\sigma+D_\pi-2S+2\delta .
\label{eq:recall}
\end{equation}

In a thought experiment the free fragment alone is lowered, $w_2\rightarrow w_2-\lambda$, with all other energies fixed. Then
\begin{equation}
S\rightarrow S+\lambda,\qquad D_{\mathrm{EE}}\rightarrow D_{\mathrm{EE}}-2\lambda .
\label{eq:lambda}
\end{equation}

The lowest triplet of $\mathrm{EH_2}$, with energy $w_2^{\mathrm T}$, lies $G$ above the lowest singlet. If the singlet is the ground state, $G>0$, then
\begin{align}
S&=2w_3-w_4-w_2^{\mathrm T}+G\nonumber\\
&=S_{\mathrm T}+G,\qquad S_{\mathrm T}=2w_3-w_4-w_2^{\mathrm T} .
\label{eq:split}
\end{align}
If the triplet is the ground state, $S=S_{\mathrm T}$.

To give these terms values, a model with round parameters is now used. It stands for no particular element.

Q: What must the model contain to be worth my time?

A: It needs a reason for $\mathrm{EH_2}$ to keep a lone pair and a reason against it. Each centre has two active orbitals, an $s$-rich orbital $n$ at $\varepsilon_0-\Delta/2$ and an orbital $p$ at $\varepsilon_0+\Delta/2$. Two further E--H bonds on each centre are spectators. With $N_a$ the electron number in orbital $a$, the repulsion on a centre is
\begin{align}
V={}&U\sum_{a=n,p}N_{a\uparrow}N_{a\downarrow}+(U-2J)N_nN_p\nonumber\\
&+J\sum_{\sigma\sigma'}n^\dagger_\sigma p^\dagger_{\sigma'}n_{\sigma'}p_\sigma
+J\left(n^\dagger_\uparrow n^\dagger_\downarrow p_\downarrow p_\uparrow+\mathrm{h.c.}\right).
\label{eq:V}
\end{align}
The gap $\Delta$ favours two electrons in $n$. The exchange $J$ favours one electron in each orbital. The repulsion $U$ does not decide between the two arrangements on a free centre, because it enters both equally.

Q: Solve $\mathrm{EH_2}$ first. It has two active electrons, so there is no excuse for a numerical answer.

A: All two-electron states share the term $2\varepsilon_0$, which I drop. The configurations $n^2$ and $p^2$ have energies $U-\Delta$ and $U+\Delta$, and the last term of \eqref{eq:V} couples them with strength $J$:
\begin{equation}
\begin{pmatrix}U-\Delta&J\\ J&U+\Delta\end{pmatrix}
\quad\Rightarrow\quad U\mp\sqrt{\Delta^2+J^2} .
\label{eq:singlet}
\end{equation}
For the triplet $n^\dagger_\uparrow p^\dagger_\uparrow|0\rangle$ the orbital energies cancel. The density term gives $U-2J$. In the exchange term,
\begin{equation}
n_\uparrow p_\uparrow\,n^\dagger_\uparrow p^\dagger_\uparrow|0\rangle
=-n_\uparrow n^\dagger_\uparrow p_\uparrow p^\dagger_\uparrow|0\rangle=-|0\rangle ,
\end{equation}
because $p_\uparrow$ has been moved past $n^\dagger_\uparrow$. This adds $-J$, and the triplet lies at $U-3J$.

Q: There is also a singlet with one electron in each orbital.

A: For opposite spins the exchange term turns $n^\dagger_\uparrow p^\dagger_\downarrow|0\rangle$ into $-J\,n^\dagger_\downarrow p^\dagger_\uparrow|0\rangle$, and the reverse. The singlet is the combination with a minus sign between the two, so it is reproduced with the factor $+J$ and lies at $U-2J+J=U-J$. Since $\sqrt{\Delta^2+J^2}\ge J$, the lower root of \eqref{eq:singlet} is never above it. The lowest singlet is therefore that root, and
\begin{align}
G&=(U-3J)-\left(U-\sqrt{\Delta^2+J^2}\right)\nonumber\\
&=\sqrt{\Delta^2+J^2}-3J .
\label{eq:Gmodel}
\end{align}
The singlet is the ground state when $\Delta^2+J^2>9J^2$, that is, when $\Delta>\sqrt8\,J$. This formula was tested against diagonalization on both sides of the crossing.

Q: Where does relativity enter?

A: Through $\Delta$. A relativistic lowering of the valence $s$ level relative to the $p$ level is represented by a wider gap. In a real series bond lengths, overlaps and spin--orbit coupling change as well, so the gap is one cause among several.

Q: Now attach the hydrogens. How do bonds form in your model?

A: By hopping. A single bond on E uses one of the equal hybrids $h_\pm=(n\pm p)/\sqrt2$. An E--H bond has hopping matrix element $-t$ between a hybrid and the hydrogen $1s$ orbital, and an E--E single bond has $-t_\sigma$ between two hybrids. In planar $\mathrm{H_2E{=}EH_2}$ the hopping is $-t_\sigma$ between the two $n$ orbitals and $-t_\pi$ between the two $p$ orbitals. Hydrogen has repulsion $U$ and level $-U/2$.

For E, an electron at half filling meets on average $U/2$ from its own orbital and $U-2J-J/2$ from the other. The level $\varepsilon_0=-(3U-5J)/2$ cancels the sum, so that at $\Delta=0$ neither atom attracts charge in this average.

Q: I would like one limit that I can check by hand.

A: Set $U=J=0$ and write $d=\Delta/2$. Since $\langle h_+|\hat h|h_-\rangle=\tfrac12(-d-d)=-d$, the gap couples the two hybrids.

In $\mathrm{EH_3}$ the chain $h_-$--$h_+$--H has levels $0$ and $\pm\sqrt{t^2+d^2}$. Two electrons fill the lowest level and the third has zero energy, so $w_3=-2\sqrt{t^2+d^2}$.

In $\mathrm{EH_4}$ the chain H--$h_+$--$h_-$--H is symmetric under reflection. Its even and odd combinations obey
\begin{equation}
x^2\pm d\,x-t^2=0,\qquad
x=\tfrac12\left(\mp d\pm'\sqrt{d^2+4t^2}\right),
\end{equation}
where $\pm'$ is an independent sign. Each combination has one negative level, and these two add up to $-\sqrt{d^2+4t^2}$. With two electrons in each, $w_4=-2\sqrt{4t^2+d^2}$. The free fragment has $w_2=-2d$. Hence
\begin{align}
S&=2w_3-w_4-w_2\nonumber\\
&=2d-4\sqrt{t^2+d^2}+2\sqrt{4t^2+d^2} .
\label{eq:Sorb}
\end{align}
For $d\ll t$ the roots are $4t+2d^2/t$ and $4t+d^2/(2t)$ to second order, so
\begin{equation}
S\simeq 2d-\frac{3d^2}{2t}=\Delta-\frac{3\Delta^2}{8t} .
\label{eq:Sexp}
\end{equation}
The first term is the lone pair settling into $n$. The second is a difference between bonded species: the gap lowers two $\mathrm{EH_3}$ by $2d^2/t$ together, but $\mathrm{EH_4}$ by only $d^2/(2t)$.

Q: And the double bond in the same limit?

A: Its levels are $-d\mp t_\sigma$ and $d\mp t_\pi$. When $\Delta<t_\sigma+t_\pi$, the four electrons fill $-d-t_\sigma$ and $d-t_\pi$. The gap cancels in the sum and $W_4=-2(t_\sigma+t_\pi)$. Therefore
\begin{equation}
D_{\mathrm{EE}}=2(-2d)-W_4=2(t_\sigma+t_\pi)-2\Delta .
\label{eq:DEEorb}
\end{equation}
It reaches zero at $\Delta=t_\sigma+t_\pi$. Beyond that point both $n$--$n$ combinations are filled, $W_4=-4d$, and $D_{\mathrm{EE}}$ stays at zero: two lone pairs face each other without a net bond. Equations \eqref{eq:Sorb} and \eqref{eq:DEEorb} were tested against the many-electron calculation with the repulsion switched off.

Q: Switch it on. I want the whole cycle with numbers.

A: I take $U=4.0$, $J=0.4$, $\Delta=2.0$, $t=2.8$, $t_\sigma=2.5$ and $t_\pi=1.8$, all in eV, and diagonalize the full Hamiltonian for every species. The E--H bonds give
\begin{equation}
S=D_1-D_2=3.93-3.17=0.76~\mathrm{eV} .
\end{equation}
The dinuclear species give $D_\sigma=3.37$ eV and
\begin{equation}
D_\pi=D_1'-D_\beta=3.92-2.07=1.85~\mathrm{eV} .
\end{equation}
The non-transferability is $\delta=0.013$ eV, so $2\delta=0.03$ eV. Then
\begin{align}
D_{\mathrm{EE}}&=3.37+1.85-2(0.76)+0.03\nonumber\\
&=5.22-1.52+0.03=3.73~\mathrm{eV} .
\label{eq:numbers}
\end{align}
The direct difference $2w_2-W_4$ is also 3.73 eV, as the identity requires. In molar units $S$ is 73 kJ/mol and $D_{\mathrm{EE}}$ is 360 kJ/mol. The divalent term removes 29 per cent of the reference $D_\sigma+D_\pi$. Leaving out $\delta$ would cause an error of 0.7 per cent of $D_{\mathrm{EE}}$.

Q: Your $\delta$ is suspiciously small.

A: It is small for these parameters, not throughout the model: at the same gap, a weaker E--E hopping $t_\sigma$ makes it much larger. The model is also incomplete, since the $\mathrm{EH_3}$ group acts on the E--H bond through the active orbitals alone. Steric repulsion, hyperconjugation with the spectator bonds and changes of geometry are absent. The value is no estimate for a real hydride, in which $\delta$ has to be computed.

Q: How much of $S$ is the singlet--triplet gap?

A: From \eqref{eq:Gmodel}, $G=\sqrt{4.00+0.16}-1.20=0.84$ eV, which is more than $S$ itself. The remainder is
\begin{equation}
S_{\mathrm T}=S-G=0.76-0.84=-0.08~\mathrm{eV} .
\end{equation}
Measured to the triplet, the second E--H bond is slightly the stronger one. In this example $S$ is positive because $\mathrm{EH_2}$ can pair its electrons in $n$.

Q: Then at a small gap, where the triplet is the ground state, $S$ should be negative or zero.

A: The calculation says otherwise. Here are the results for four gaps, in eV:
\begin{center}
\begin{tabular}{rrrrrr}
$\Delta$ & $G$ & $S$ & $D_\sigma$ & $D_\pi$ & $D_{\mathrm{EE}}$\\
0.5 & $-0.56$ & 0.22 & 3.49 & 2.35 & 5.41\\
1.5 & 0.35 & 0.42 & 3.43 & 2.09 & 4.70\\
2.0 & 0.84 & 0.76 & 3.37 & 1.85 & 3.73\\
2.5 & 1.33 & 1.05 & 3.29 & 1.50 & 2.75
\end{tabular}
\end{center}
At $\Delta=0.5$ eV the ground state of $\mathrm{EH_2}$ is a triplet, yet $S=0.22$ eV. A positive $S$ is thus no proof of a lone pair. The calculation does not isolate the source of this positive value.

Q: The last three rows trouble me more. Between $\Delta=1.5$ and 2.0 eV, $S$ rises by 0.34 eV and $D_{\mathrm{EE}}$ falls by 0.97 eV. The ratio is $-2.85$. You promised me two.

A: I promised a coefficient in an identity with four terms. A plot of $D_{\mathrm{EE}}$ against $S$ has slope $-2$ if the other terms stay constant, and here they do not. With differences taken before rounding,
\begin{align}
\Delta D_{\mathrm{EE}}&=\Delta D_\sigma+\Delta D_\pi-2\Delta S+2\Delta\delta\nonumber\\
&=-0.06-0.25-0.68+0.02=-0.97~\mathrm{eV} .
\label{eq:budget}
\end{align}
The divalent term contributes $-0.68$ eV, which is twice the rise of $S$. Most of the rest is booked as a fall in $D_\pi$. The single energies show why the ratio exceeds two. By \eqref{eq:singlet} the free fragment is lowered by $2.04-1.55=0.49$ eV. Twice this lowering accounts for the fall of $D_{\mathrm{EE}}$, so $W_4$ hardly changes. But $S$ rises by only 0.34 eV, because $2w_3-w_4$ falls by 0.15 eV. In the thought experiment with two-to-one response the free fragment alone was changed, and $S$ rose by the full amount.

Q: Is there a regime in which the plot itself has slope $-2$?

A: Yes, when the hoppings are large compared with the gap and with the repulsion parameters, and the free fragment is a singlet. Only four energies enter the slope:
\begin{equation}
\frac{dD_{\mathrm{EE}}}{dS}
=\frac{2w_2'-W_4'}{2w_3'-w_4'-w_2'} ,
\label{eq:slope}
\end{equation}
where the prime is a derivative with respect to $\Delta$. Multiply all hoppings by a large factor at fixed $U$, $J$ and $\Delta$. By dimensions, the energy of a bonded species is $t\,f(\Delta/t,U/t,J/t)$, with the ratios of the hoppings held fixed. Its derivative with respect to $\Delta$ is the slope of $f$ in the first argument, and all three arguments tend to zero. There the slope is that of the orbital limit at $\Delta=0$.

From the formulas above, $w_3$ and $w_4$ depend on $d^2$ and $W_4$ does not depend on $d$, so all three slopes vanish. The function $f$ is smooth at this point because each of the three species has a gap to its orbital excitations, apart from the harmless spin degeneracy of $\mathrm{EH_3}$.

The free singlet contains no hopping and keeps its slope
\begin{equation}
w_2'=-\frac{\Delta}{\sqrt{\Delta^2+J^2}} .
\end{equation}
Equation \eqref{eq:slope} then tends to $2w_2'/(-w_2')=-2$. If the triplet were the ground state, $w_2'$ would be zero and this argument would fail.

Q: How fast is the limit approached?

A: Neglect $J$ in the free fragment and all repulsion in the bonded species, and use \eqref{eq:Sexp} and \eqref{eq:DEEorb} between two gaps $\Delta_1$ and $\Delta_2$. Dividing both changes by $\Delta_2-\Delta_1$,
\begin{equation}
\frac{\Delta D_{\mathrm{EE}}}{\Delta S}\simeq
\frac{-2}{1-3(\Delta_1+\Delta_2)/(8t)} .
\label{eq:approach}
\end{equation}
With hoppings twenty times larger, $t=56$ eV, and the gaps 1.5 and 2.0 eV, the fraction in the denominator is $10.5/448=0.023$ and the slope is $-2.05$. The full calculation also gives $-2.05$, and with a factor of forty it gives $-2.02$. Such hoppings are far from chemistry. They serve to show that the excess over two dies out as $1/t$.

Q: So if I find, for a row of real molecules, a line of slope $-2$, or one of slope $-3$, what may I conclude?

A: From the slope alone, very little. Evaluate $D_\sigma$, $D_\pi$ and $\delta$ for each member and form the budget \eqref{eq:budget}. The share $-2\Delta S$ belongs to the change in $S$. Its origin cannot be found by comparing $w_2$, $w_3$ or $w_4$ singly from one element to the next, because each of these total energies is dominated by the energy of the atom E itself, which cancels only in a combination such as $2w_3-w_4-w_2$. If every $\mathrm{EH_2}$ in the row is a singlet, \eqref{eq:split} gives $\Delta S=\Delta S_{\mathrm T}+\Delta G$, and the part $\Delta G$ is a property of the divalent fragment alone. The model above also leaves out trans-bending, the rehybridisation of radicals, spin--orbit coupling and zero-point motion. Each of these can change the terms of the budget, though none can change the coefficient of $S$. The unrounded values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Repulsion U = 4.0 eV; exchange J = 0.4 eV
Main n-p gap = 2.0 eV
Hopping E-H = 2.8 eV
Hopping E-E sigma = 2.5 eV; pi = 1.8 eV
Cycle coefficients (Dsigma, Dpi, DSSE, delta) = [1, 1, -2, 2] (no unit)
First bond D(H3E-H) = 3.9287 eV
Second bond D(H2E-H) = 3.1703 eV
DSSE = 0.7584 eV
D(E2H5-H) = 3.9157 eV
D(E2H4-H) = 2.0697 eV
D_sigma = 3.3745 eV
D_pi = 1.8460 eV
delta = 0.0130 eV
Direct D(E=E) = 3.7297 eV
D_sigma + D_pi = 5.2205 eV
Lowering 2*DSSE = 1.5168 eV
Estimate without delta = 3.7037 eV
Correction 2*delta = 0.0260 eV
EH2 triplet minus singlet G = 0.8396 eV
DSSE referred to triplet EH2 = -0.0812 eV
Spin-crossing gap sqrt(8)*J = 1.1314 eV
DSSE converted = 73.2 kJ/mol
D(E=E) converted = 359.9 kJ/mol
Scan, all in eV: gap, G, DSSE, D_sigma, D_pi, delta, D(E=E)
  0.5000  -0.5597  0.2168  3.4881  2.3513  -0.0001  5.4055
  1.5000  0.3524  0.4171  3.4336  2.0939  0.0045  4.7023
  2.0000  0.8396  0.7584  3.3745  1.8460  0.0130  3.7297
  2.5000  1.3318  1.0479  3.2851  1.4977  0.0309  2.7487
Slope dD(E=E)/dDSSE between gaps 1.5 and 2.0 eV:
  all hoppings times 1: -2.8494 (no unit)
  all hoppings times 20: -2.0479 (no unit)
  all hoppings times 40: -2.0240 (no unit)
\end{verbatim}
